# Boron's intrinsic diffusion length in silicon after an hour at 1000 °C

**Question**

I have to calculate the intrinsic diffusion length of boron in silicon after one hour at 1000 °C. The given data are a prefactor of 0.76 cm²/s and an activation energy of 3.46 eV. I put them into an Arrhenius law, multiplied by the time and took the square root. My answer was about 1 nm, which seems very little for an hour in a furnace.

I am also unsure about the formula. I have seen \(\sqrt{Dt}\), \(\sqrt{2Dt}\) and \(2\sqrt{Dt}\), and I don't know which one is "the" diffusion length. Finally, what does "intrinsic" mean here, when boron is itself a dopant? Does the answer still hold if the silicon contains a lot of boron?

**Answer**

Your 1 nm comes from the temperature. The Arrhenius law needs kelvin, and 1000 °C is 1273.15 K. The three formulas describe different features of the same spreading profile, so a convention has to be stated. I shall use

\[
L=\sqrt{Dt},\qquad D=D_0\exp\!\left(-\frac{E_a}{kT}\right),
\]

where \(t\) is the anneal time. This is not the diffusion length of electrons or holes, in which a carrier lifetime takes the place of \(t\).

**The calculation**

With \(k=8.617333\times10^{-5}\) eV/K, the thermal energy is

\[
kT=(8.617333\times10^{-5})(1273.15)\ \text{eV}=0.10971\ \text{eV}.
\]

The exponent and the exponential are

\[
\frac{E_a}{kT}=\frac{3.46}{0.10971}=31.537,\qquad e^{-31.537}=2.012\times10^{-14}.
\]

The diffusivity follows:

\[
D=0.76\times2.012\times10^{-14}=1.529\times10^{-14}\ \text{cm}^2/\text{s}.
\]

The time must be in seconds, because \(D\) is given per second, and one hour is 3600 s. Thus

\[
Dt=(1.529\times10^{-14})(3600)=5.504\times10^{-11}\ \text{cm}^2,
\]

\[
\boxed{L=\sqrt{Dt}=74.2\ \text{nm}=0.0742\ \mu\text{m}}
\]

If 1000 is inserted as though it were kelvin, the same formula gives 1.00 nm, which is your result. The temperature stands in an exponent of size 30, so an error of 273 K changes the length by a factor of 74.

**Where the square root comes from**

Let \(C(x,t)\) be the boron concentration and \(J\) its flux along \(x\). Fick's law and conservation of boron are

\[
J=-D\frac{\partial C}{\partial x},\qquad
\frac{\partial C}{\partial t}=-\frac{\partial J}{\partial x}.
\]

When \(D\) doesn't depend on position or concentration, they combine into

\[
\frac{\partial C}{\partial t}=D\frac{\partial^2 C}{\partial x^2}.
\]

Take a buried layer centred at \(x=0\), far from any surface, with a fixed dose \(Q=\int C\,dx\) per unit area. Its mean square width is \(\langle x^2\rangle=Q^{-1}\int x^2C\,dx\). Differentiate this in time and integrate by parts twice. The boundary terms vanish because \(C\) and its slope fall rapidly to zero far from the layer:

\[
\frac{d\langle x^2\rangle}{dt}
=\frac{D}{Q}\int x^2\frac{\partial^2C}{\partial x^2}\,dx
=-\frac{2D}{Q}\int x\frac{\partial C}{\partial x}\,dx
=\frac{2D}{Q}\int C\,dx=2D .
\]

If the layer starts with standard deviation \(\sigma_0\), then

\[
\sigma^2=\sigma_0^2+2Dt. \tag{1}
\]

The variance grows linearly in time, so the width added to a thin layer grows as \(\sqrt t\). Doubling \(L\) at fixed temperature takes four hours, not two.

**What the three lengths mean**

Equation (1) holds for any initial shape. For a Gaussian start the whole profile is known:

\[
C=\frac{Q}{\sqrt{2\pi}\,\sigma}\exp\!\left(-\frac{x^2}{2\sigma^2}\right). \tag{2}
\]

To verify this, differentiate with respect to \(\sigma^2\) and with respect to \(x\):

\[
\frac{\partial C}{\partial(\sigma^2)}=\frac C2\left(\frac{x^2}{\sigma^4}-\frac1{\sigma^2}\right),
\qquad
\frac{\partial^2C}{\partial x^2}=C\left(\frac{x^2}{\sigma^4}-\frac1{\sigma^2}\right).
\]

The first is half the second. Since \(d\sigma^2/dt=2D\), the chain rule gives \(\partial C/\partial t=2D\cdot\tfrac12\,\partial^2C/\partial x^2\), which is the diffusion equation.

For a very thin source, \(\sigma_0\to0\) and \(\sigma^2=2Dt\). The exponential in (2) becomes \(e^{-x^2/4Dt}\), and the three lengths can be read from it:

- At \(x=\sqrt{Dt}=74.2\) nm the concentration is \(e^{-1/4}=0.78\) of its peak.
- At \(x=\sqrt{2Dt}=104.9\) nm it is \(e^{-1/2}=0.61\) of its peak. This distance is the rms displacement along one axis.
- At \(x=2\sqrt{Dt}=148.4\) nm it is \(e^{-1}=0.37\) of its peak.

None of them is a front beyond which there is no boron. If your course defines the diffusion length as \(2\sqrt{Dt}\), the answer is 148 nm, with the same physics and the same \(D\).

The result carries over to a thin source placed at a surface that boron cannot cross. The profile (2) is symmetric, so its slope, and therefore its flux, is zero at \(x=0\). The half with \(x>0\) already satisfies the condition of a blocking surface. Since all the dose must now lie on one side, the concentration is twice that of (2), but the lengths are unchanged.

**A layer with a finite width**

Suppose that a boron layer was grown into silicon with a dose of \(10^{13}\) cm⁻², an initial standard deviation of 10 nm and a depth of 500 nm. After the hour, (1) gives

\[
\sigma=\sqrt{10^2+104.9^2}\ \text{nm}=105.4\ \text{nm}.
\]

The initial width hardly matters, because widths add in squares. Setting \(x^2=2\sigma^2\) in (2) gives the 1/e half-width

\[
x_{1/e}=\sqrt{2\sigma_0^2+4Dt}=149.0\ \text{nm}.
\]

A numerical solution of the diffusion equation on a grid, started from this layer, gives 74.2 nm for \(\sqrt{Dt}\) when it is extracted from the growth of the variance. It gives 149.0 nm for the half-width. Both agree with the formulas.

The surface is far enough away to be ignored. In an unbounded crystal, the fraction of the dose beyond a plane at distance \(d\) is the integral of one tail of (2):

\[
\frac1Q\int_d^\infty C\,dx=\frac12\,\operatorname{erfc}\!\left(\frac{d}{\sqrt2\,\sigma}\right).
\]

For \(d=500\) nm this is \(1.05\times10^{-6}\), and the grid gives \(1.06\times10^{-6}\). The fraction that reaches the plane at some time during the hour is twice this, because an atom that has reached it is equally likely to end on either side. Whatever the surface does to boron that arrives there, only about two millionths of the dose are concerned. A layer buried only 100 nm deep would need a proper surface condition, since \(d\) would then be comparable with \(\sigma\).

**What "intrinsic" means**

"Intrinsic" refers to the carrier density at the anneal temperature. Silicon at 1000 °C contains many thermally generated electrons and holes, with a density \(n_i\) of roughly \(7\times10^{18}\) cm⁻³. If the boron concentration is well below this, and no other dopant is present in larger amounts, the hole density \(p\) stays close to \(n_i\), although the same crystal is clearly p-type at room temperature.

Holes matter because boron moves with the help of point defects, and some of these defects are charged. The density of singly positive defects is proportional to \(p\). To estimate the effect, assume that all boron transport uses such defects, so that the diffusivity is \(D\,p/n_i\), with \(D\) the intrinsic value.

First find \(p\). Assume, as is usual in process modelling, that each boron acceptor is ionized and carries one negative charge. If part of the boron stayed neutral, \(p\) and the corrections below would be smaller, most of all at the highest concentrations. Assume also that the crystal is locally neutral, which is reasonable because the screening length at this \(n_i\), about 2 nm, is small compared with the layer width. Neutrality and the non-degenerate relation \(np=n_i^2\) give

\[
p-\frac{n_i^2}{p}=C .
\]

Write \(r=p/n_i\) and \(c=C/n_i\). Then \(r-1/r=c\), or \(r^2-cr-1=0\). The positive root is

\[
r=\frac c2+\sqrt{1+\frac{c^2}{4}} .
\]

In the example the initial peak concentration is \(3.99\times10^{18}\) cm⁻³, so \(c=0.57\) and \(r=1.325\). With the intrinsic diffusivity, the peak falls to \(3.79\times10^{17}\) cm⁻³ by the end of the hour, where \(r=1.027\). The layer starts somewhat outside the intrinsic regime and moves into it as it spreads.

There is a second effect of the same order. Holes are mobile and tend to spread out of the layer, and the resulting electric field holds them back. With zero net hole current, drift balances diffusion, so

\[
\mathcal E=\frac{kT}{e}\frac{\partial\ln p}{\partial x}.
\]

The force on a negative boron ion is \(-e\mathcal E\). With the Einstein relation, its drift flux is \(-(Dr/kT)\,e\mathcal E\,C=-Dr\,C\,\partial\ln r/\partial x\), since \(n_i\) is uniform. Adding the diffusion flux gives

\[
J=-Dr\left(\frac{\partial C}{\partial x}+C\frac{\partial\ln r}{\partial x}\right)
=-D\left(r\frac{\partial C}{\partial x}+C\frac{\partial r}{\partial x}\right)
=-D\frac{\partial(Cr)}{\partial x}.
\]

The two terms have the same sign: the field pushes boron outward too. Repeating the two integrations by parts, with \(Cr\) in place of \(C\), gives

\[
\frac{d\langle x^2\rangle}{dt}=\frac{2D}{Q}\int Cr\,dx=2D\langle r\rangle,
\]

where the average is weighted by the boron concentration.

**How large the correction is**

For small \(c\), \(r\approx1+c/2\). The weighted average of \(c\) over the Gaussian (2) is

\[
\langle c\rangle=\frac{1}{n_iQ}\int C^2dx
=\frac{Q}{2\pi n_i\sigma^2}\int e^{-x^2/\sigma^2}dx
=\frac{Q}{2\sqrt\pi\,n_i\,\sigma},
\]

because the last integral equals \(\sqrt\pi\,\sigma\). The extra growth of the variance is therefore

\[
2D\int_0^t\frac{\langle c\rangle}{2}\,dt'
=\frac{DQ}{2\sqrt\pi\,n_i}\int_0^t\frac{dt'}{\sigma}.
\]

To first order the unperturbed width may be used on the right. Equation (1) gives \(\sigma\,d\sigma=D\,dt'\), hence \(dt'/\sigma=d\sigma/D\), and the integral is \((\sigma_f-\sigma_0)/D\), with \(\sigma_f\) the final width. Dividing by the intrinsic growth \(2Dt\) gives the relative excess in \(L^2\):

\[
\frac{\Delta(L^2)}{L^2}=\frac{Q(\sigma_f-\sigma_0)}{4\sqrt\pi\,n_i\,Dt}.
\]

Here \(Q/n_i=14.29\) nm and \(\sigma_f-\sigma_0=95.4\) nm, so

\[
\frac{\Delta(L^2)}{L^2}=\frac{14.29\times95.4}{7.090\times74.2^2}=0.0349 .
\]

The grid solution of the full nonlinear equation gives 3.46 %, against 3.49 % from this estimate. The effective length, defined as the square root of half the variance growth, becomes 75.5 nm instead of 74.2 nm. The intrinsic answer is good to about 2 % in this respect. The excess scales as \(1/n_i\), and common expressions for \(n_i\) at 1000 °C range from about \(6\times10^{18}\) to \(8\times10^{18}\) cm⁻³, so the excess in \(L^2\) is known only as 3 to 4 %; the extra digits serve to compare formula and grid.

With ten times the dose and the same initial width, the starting peak is about \(4\times10^{19}\) cm⁻³, well above \(n_i\). The effective length is then 85.3 nm in the same model, 15 % above the intrinsic value. The profile is also no longer Gaussian, so one length doesn't describe it fully. This answers your last question: for silicon heavily doped with boron, the intrinsic formula gives too short a length, as long as the boron stays dissolved and does not form immobile clusters. Heavy doping with donors has the opposite effect in this model, because it lowers \(p\) below \(n_i\).

**How far to trust the digits**

Temperature comes first. From \(\ln L=\tfrac12\ln(D_0t)-E_a/(2kT)\),

\[
\frac{d\ln L}{dT}=\frac{E_a}{2kT^2}
=\frac{31.537}{2\times1273.15\ \text{K}}=1.24\ \%\ \text{per kelvin}.
\]

At 990 °C the length is 65.5 nm, and at 1010 °C it is 83.9 nm. A furnace error of 10 K thus matters more than the hole correction at the lower dose.

The activation energy acts in the same exponent. Changing it by \(\delta E\), with the prefactor held fixed, multiplies \(L\) by \(e^{-\delta E/2kT}\). A value 0.05 eV higher gives 59.1 nm, and one 0.05 eV lower gives 93.2 nm. This overstates the uncertainty if both constants were fitted to the same data, since a change in \(E_a\) is then largely offset by a change in \(D_0\) within the fitted temperature range. It does show why \(D_0\) and \(E_a\) should be taken from the same fit and not mixed between sources. I have kept three digits so that you can follow the arithmetic; as a prediction, "about 70 to 80 nm" is already optimistic.

**Heating and cooling**

A furnace does not jump to 1000 °C. If \(D\) varies in time but not in space, the derivation of (1) still holds at each instant, and \(Dt\) is replaced by \(\int D\,dt\). During cooling at a rate \(\beta\), the temperature is \(T-\beta s\) after a time \(s\). For small \(\beta s/T\),

\[
\frac1{T-\beta s}-\frac1T=\frac{\beta s}{T(T-\beta s)}\approx\frac{\beta s}{T^2},
\]

so \(D\) falls as \(\exp(-E_a\beta s/kT^2)\). Integrated over a long ramp, this is equivalent to an extra time at the top temperature of

\[
t_{\rm ramp}\approx\frac{kT^2}{E_a\beta}.
\]

For 10 K/min, or \(\beta=0.1667\) K/s, the estimate is \(1273.15/(31.537\times0.1667)=242\) s. Integrating the Arrhenius law between 800 and 1000 °C gives 228 s. The estimate is too high because it replaces \(T-\beta s\) by the larger \(T\) in the denominator, which makes \(D\) fall too slowly.

Heating at the same rate contributes equally. Together the two ramps add 456 s, and

\[
L=74.19\ \text{nm}\times\sqrt{1+\frac{456}{3600}}\approx78.7\ \text{nm}.
\]

The grid solution with the full temperature cycle also gives 78.7 nm. Your exercise specifies one hour at 1000 °C and no ramps, so its answer remains 74.2 nm.

**When real wafers depart from this**

The example resembles a thin, moderately doped marker layer in a long furnace anneal in an inert gas. Source and drain regions of transistors are a different case: their boron concentrations are roughly \(10^{20}\) cm⁻³, far above \(n_i\) at 1000 °C, and modern anneals last seconds or less. The intrinsic formula should not be used there without corrections.

The calculation also assumes that point defects are in equilibrium. Boron in silicon diffuses almost entirely with the help of silicon self-interstitials. Oxidation of the surface injects interstitials, and implantation damage releases them while it anneals out. If their concentration is \(S\) times the equilibrium value, \(D\) is multiplied by about \(S\) and \(L\) by \(\sqrt S\). For an illustrative \(S=3\), held throughout the hour and throughout the layer, \(L\) rises from 74.2 to 128.5 nm. In a real process \(S\) changes with time and depth, and after implantation the excess decays, so this figure shows the sensitivity and does not predict a particular wafer.

For your exercise, then, write \(L=\sqrt{Dt}\approx74\) nm, and state the convention beside the number. The numerical output below lists the values used here.

## Numbers as computed

```
Prefactor D0: 0.76 cm^2/s
Activation energy Ea: 3.46 eV
Anneal time: 3600 s
Temperature: 1273.15 K
Boltzmann constant: 8.617333e-05 eV/K
kT: 0.10971 eV
Ea/kT: 31.537
exp(-Ea/kT): 2.012e-14
Diffusivity D: 1.529e-14 cm^2/s
Product D t: 5.504e-11 cm^2
Diffusion length sqrt(Dt): 74.2 nm
Same length: 0.0742 um
rms displacement sqrt(2Dt): 104.9 nm
Thin-source 1/e half-width 2sqrt(Dt): 148.4 nm
sqrt(Dt) if 1000 K is used by mistake: 1.00 nm
Layer dose: 1.0e+13 cm^-2
Initial standard deviation: 10.0 nm
Final standard deviation, formula: 105.4 nm
sqrt(Dt) from grid variance: 74.2 nm
1/e half-width of layer, formula: 149.0 nm
1/e half-width of layer, grid: 149.0 nm
Layer depth: 500 nm
Fraction past surface plane, formula: 1.05e-06
Fraction past surface plane, grid: 1.06e-06
Relative change of L per kelvin: 1.24 %/K
L at 990 deg C: 65.5 nm
L at 1010 deg C: 83.9 nm
L if Ea is 0.05 eV higher: 59.1 nm
L if Ea is 0.05 eV lower: 93.2 nm
Ramp rate: 10 K/min, from 800 deg C
Equivalent time per ramp, integral: 228 s
Equivalent time per ramp, estimate: 242 s
L with both ramps, grid: 78.7 nm
Rough n_i at anneal temperature: 7.0e+18 cm^-3
Initial peak boron concentration: 3.99e+18 cm^-3
Final peak boron concentration: 3.79e+17 cm^-3
Initial peak p/n_i: 1.325
Final peak p/n_i: 1.027
Excess of L^2 from holes, estimate: 3.49 %
Excess of L^2 from holes, grid: 3.46 %
Effective L with holes and field: 75.5 nm
Effective L at dose 1e+14 cm^-2: 85.3 nm
Interstitial supersaturation, chosen: 3
L with this supersaturation, grid: 128.5 nm
```
